# Adsorbed entropy and coverage of a precursor from the Campbell-Sellers correlation: a program that tests the result

```python
# Result under test: the empirical Campbell-Sellers line
#     S_ad = 0.70 S_gas - 3.3 R
# gives an adsorbed entropy near 253 J/mol/K for S_gas = 400 J/mol/K.
# The line is an empirical input. The statistical mechanics used to turn
# the entropy into a coverage is tested by independent calculations.
# Symbols: T temperature, p pressure, p0 = 1 bar, m molecular mass,
# n molecules per area, n0 reference density of the adsorbed layer,
# Q enthalpy released on adsorption, a footprint, theta = n a coverage.
# Internally SI units; entropies per molecule are in units of k.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

k, hbar, R, eV = c.k, c.hbar, c.R, c.e
p0 = c.bar
nm2 = 1e-18

# Inputs
S_gas = 400.0                 # J/mol/K
slope, offset = 0.70, 3.3     # empirical coefficients
scatter = 2.0                 # rough scatter of the correlation, units of R
T = 400.0
p = 0.1 * c.torr
m = 120.0 * c.atomic_mass
Q = 0.90 * eV
a = 0.40 * nm2
mode = 0.005 * eV
dQ = 0.05 * eV


def thermal_length(temp):
    return c.h / np.sqrt(2 * np.pi * m * k * temp)


def gas_translation(temp):
    return np.log(k * temp / (p0 * thermal_length(temp)**3)) + 2.5


def reference_density(temp):
    return np.exp(1 / 3) * (p0 / (k * temp))**(2 / 3)


def isotherm(pressure, loss, heat, temp):
    return (reference_density(temp) * pressure / p0
            * np.exp(-loss + heat / (k * temp)))


def flux(pressure, temp):
    return pressure / np.sqrt(2 * np.pi * m * k * temp)


def level_average(levels, temp):
    """Entropy (units of k) and mean energy from level populations."""
    weights = np.exp(-(levels - levels[0]) / (k * temp))
    prob = weights / weights.sum()
    used = prob[prob > 0]
    return -np.sum(used * np.log(used)), np.sum(prob * levels)


def vibration_levels(quantum, count=3000):
    return (np.arange(count) + 0.5) * quantum


def vibration_entropy(quantum, temp):
    x = quantum / (k * temp)
    return x / np.expm1(x) - np.log(-np.expm1(-x))


def site_entropy(theta):
    return -(theta * np.log(theta)
             + (1 - theta) * np.log(1 - theta)) / theta


# The estimate and its uncertainty
S_ad = slope * S_gas - offset * R
loss_molar = S_gas - S_ad
loss = loss_molar / R
rounding = 0.005 * S_gas + 0.05 * R
assert abs(S_ad - 253.0) < 1.0

# Translational entropies from explicit levels of a large box
edge = 200e-9
number = np.arange(1, 200001)
box_levels = (number * np.pi * hbar / edge)**2 / (2 * m)
s_box, u_box = level_average(box_levels, T)
n0 = reference_density(T)
s3_sum = 3 * s_box - np.log(edge**3 * p0 / (k * T)) + 1
s2_sum = 2 * s_box - np.log(edge**2 * n0) + 1
s3 = gas_translation(T)
assert abs(s3_sum - s3) < 1e-3
assert abs(s2_sum - 2 * s3_sum / 3) < 1e-3

# Isotherm against direct integration of a Boltzmann factor over a well
soft = 0.002 * eV
depth = 0.50 * eV
s_soft, u_soft = level_average(vibration_levels(soft), T)
test_loss = s3_sum - (s2_sum + s_soft)
enthalpy_gas = 3 * u_box + k * T
enthalpy_ad = -depth + 2 * u_box + u_soft + k * T
from_entropy = isotherm(p, test_loss, enthalpy_gas - enthalpy_ad, T)
width = np.sqrt(k * T / m) / (soft / hbar)
well = quad(lambda x: np.exp(depth / (k * T) - x * x / 2), -12, 12)[0]
from_well = p / (k * T) * width * well
assert abs(from_entropy / from_well - 1) < 1e-3

# Vibrational entropy against level populations
s_vib = vibration_entropy(mode, T)
assert abs(s_vib - level_average(vibration_levels(mode), T)[0]) < 1e-8

# Site entropy against an exact count of arrangements
theta0 = n0 * a
sites = 1e7
filled = round(theta0 * sites)
count_log = (gammaln(sites + 1) - gammaln(filled + 1)
             - gammaln(sites - filled + 1))
s_site = site_entropy(theta0)
assert abs(count_log / filled - s_site) < 1e-4

# Two simple pictures with rotations and internal motion untouched
S_mobile = S_gas + R * (-s3 / 3 + s_vib)
S_bound = S_gas + R * (-s3 + 3 * s_vib + s_site)
assert min(S_mobile, S_bound) > S_ad + scatter * R

# Gas flux against an integral over the velocity distribution
speed = np.sqrt(k * T / m)
mean_normal = speed * quad(
    lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(p / (k * T) * mean_normal / flux(p, T) - 1) < 1e-8

# Coverage and desorption
n_ideal = isotherm(p, loss, Q, T)
theta = n_ideal * a


def desorption_rate(temp):
    return flux(p, temp) / isotherm(p, loss, Q, temp)


T_one = brentq(lambda t: np.log(desorption_rate(t)), 150, 600)

# Excluded area: virial coefficient of discs by counting overlaps
diameter = 2 * np.sqrt(a / np.pi)
axis = np.linspace(-1.2 * diameter, 1.2 * diameter, 1201)
xx, yy = np.meshgrid(axis, axis)
overlap = np.count_nonzero(xx**2 + yy**2 < diameter**2)
B2_count = 0.5 * overlap * (axis[1] - axis[0])**2
B2 = 2 * a
assert abs(B2_count / B2 - 1) < 0.005
n_disc = brentq(lambda n: n * np.exp(2 * B2 * n) - n_ideal, 0, n_ideal)

# Neglected effects
factor_scatter = np.exp(scatter)
factor_heat = np.exp(dQ / (k * T))
dt = 1.0
u_high = level_average(vibration_levels(mode), T + dt)[1]
u_low = level_average(vibration_levels(mode), T - dt)[1]
c_vib = (u_high - u_low) / (2 * dt * k)
assert abs(c_vib - 1) < 0.01
heat_capacity_change = 6 * c_vib - (2.5 + 1.5)
shift_T = R * heat_capacity_change * np.log(T / T_one)
shift_layer = R * np.log(1 / theta0)


def show(label, value, unit, form=".1f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Gas entropy, input", S_gas, "J/mol/K")
show("Correlation slope, input", slope, "", ".2f")
show("Correlation offset, input", offset, "R")
show("Gas constant R", R, "J/mol/K", ".3f")
show("Slope times gas entropy", slope * S_gas, "J/mol/K")
show("Offset term", offset * R, "J/mol/K")
show("Adsorbed entropy", S_ad, "J/mol/K")
show("Adsorbed entropy per molecule", S_ad / R * k / eV * 1e3,
     "meV/K", ".3f")
show("Entropy loss", loss_molar, "J/mol/K")
show("Entropy loss over R", loss, "", ".2f")
show("Lost fraction of gas entropy", 100 * loss_molar / S_gas, "%")
show("Rough scatter, input", scatter, "R")
show("Rough scatter", scatter * R, "J/mol/K")
show("Effect of coefficient rounding", rounding, "J/mol/K")
show("Temperature, input", T, "K", ".0f")
show("Pressure, input", p / c.torr, "Torr", ".2f")
show("Molecular mass, input", m / c.atomic_mass, "u", ".0f")
show("Adsorption enthalpy released, input", Q / eV, "eV", ".2f")
show("Footprint, input", a / nm2, "nm2", ".2f")
show("Surface mode energy, input", mode / eV * 1e3, "meV")
show("Free-energy cost T times loss", T * loss * k / eV, "eV", ".3f")
show("Gas translational entropy", s3 * R, "J/mol/K")
show("One third of translational entropy", s3 * R / 3, "J/mol/K")
show("Entropy of one surface vibration", s_vib * R, "J/mol/K")
show("Site entropy at reference density", s_site * R, "J/mol/K")
show("Mobile picture, adsorbed entropy", S_mobile, "J/mol/K")
show("Site-bound picture, adsorbed entropy", S_bound, "J/mol/K")
show("Mobile picture minus correlation", S_mobile - S_ad, "J/mol/K")
show("Site-bound picture minus correlation", S_bound - S_ad, "J/mol/K")
show("Reference density", n0 * nm2, "per nm2", ".4f")
show("Reference coverage", theta0, "", ".4f")
show("Adsorbed density, ideal", n_ideal * nm2, "per nm2", ".4f")
show("Coverage, ideal", theta, "", ".4f")
show("Coverage with excluded area", n_disc * a, "", ".4f")
show("Excluded-area reduction", 100 * (1 - n_disc / n_ideal), "%")
show("Coverage factor from scatter", factor_scatter, "", ".2f")
show("Ideal coverage, low end of scatter", theta / factor_scatter, "", ".4f")
show("Ideal coverage, high end of scatter", theta * factor_scatter, "", ".4f")
show("Enthalpy error considered, input", dQ / eV, "eV", ".2f")
show("Coverage factor from enthalpy error", factor_heat, "", ".2f")
show("Desorption rate at use temperature", desorption_rate(T), "1/s", ".2e")
show("Temperature for one desorption per second", T_one, "K")
show("Heat capacity change, classical model", heat_capacity_change,
     "k", ".2f")
show("Entropy-loss change between these temperatures", -shift_T, "J/mol/K")
show("Entropy drop, reference to full layer, ideal", shift_layer, "J/mol/K")
print("no test failed")
```

Printed output:

```
Gas entropy, input: 400.0 J/mol/K
Correlation slope, input: 0.70
Correlation offset, input: 3.3 R
Gas constant R: 8.314 J/mol/K
Slope times gas entropy: 280.0 J/mol/K
Offset term: 27.4 J/mol/K
Adsorbed entropy: 252.6 J/mol/K
Adsorbed entropy per molecule: 2.618 meV/K
Entropy loss: 147.4 J/mol/K
Entropy loss over R: 17.73
Lost fraction of gas entropy: 36.9 %
Rough scatter, input: 2.0 R
Rough scatter: 16.6 J/mol/K
Effect of coefficient rounding: 2.4 J/mol/K
Temperature, input: 400 K
Pressure, input: 0.10 Torr
Molecular mass, input: 120 u
Adsorption enthalpy released, input: 0.90 eV
Footprint, input: 0.40 nm2
Surface mode energy, input: 5.0 meV
Free-energy cost T times loss: 0.611 eV
Gas translational entropy: 174.7 J/mol/K
One third of translational entropy: 58.2 J/mol/K
Entropy of one surface vibration: 24.4 J/mol/K
Site entropy at reference density: 35.2 J/mol/K
Mobile picture, adsorbed entropy: 366.1 J/mol/K
Site-bound picture, adsorbed entropy: 333.7 J/mol/K
Mobile picture minus correlation: 113.6 J/mol/K
Site-bound picture minus correlation: 81.1 J/mol/K
Reference density: 0.0962 per nm2
Reference coverage: 0.0385
Adsorbed density, ideal: 0.0558 per nm2
Coverage, ideal: 0.0223
Coverage with excluded area: 0.0206
Excluded-area reduction: 7.9 %
Coverage factor from scatter: 7.39
Ideal coverage, low end of scatter: 0.0030
Ideal coverage, high end of scatter: 0.1649
Enthalpy error considered, input: 0.05 eV
Coverage factor from enthalpy error: 4.27
Desorption rate at use temperature: 2.87e+06 1/s
Temperature for one desorption per second: 255.3 K
Heat capacity change, classical model: 1.99 k
Entropy-loss change between these temperatures: -7.4 J/mol/K
Entropy drop, reference to full layer, ideal: 27.1 J/mol/K
no test failed
```
